# Sampling Brooks-Herring Deflections by Inversion, with the Mean Momentum Loss

## A case small enough for hand calculation

An electron collides elastically and leaves at an angle $\theta$ to its old direction. Define

$$u=\frac{1-\cos\theta}{2},$$

so that $u=0$ means straight ahead and $u=1$ means straight back. Suppose that the probability density of $u$ on $[0,1]$ is proportional to $1/(1+u)^2$. Since

$$\int_0^1\frac{du}{(1+u)^2}=\left[-\frac1{1+u}\right]_0^1=\frac12,$$

the normalized density is $p(u)=2/(1+u)^2$. The probability of a value below $u$ is

$$F(u)=\int_0^u\frac{2\,du'}{(1+u')^2}=2\left(1-\frac1{1+u}\right)=\frac{2u}{1+u}.$$

Now draw $r$ uniformly between 0 and 1 and solve $F(u)=r$:

$$r(1+u)=2u\quad\Rightarrow\quad u=\frac r{2-r}.$$

Because $F$ increases, the result lies below a chosen $u_0$ when $r<F(u_0)$. This happens with probability $F(u_0)$, as required. One random number gives one deflection, and none is discarded.

Take the midpoints of four equal intervals, $r=1/8,\,3/8,\,5/8,\,7/8$. They give $u=1/15,\,3/13,\,5/11,\,7/9$, whose average is 0.382. The estimated mean of $1-\cos\theta=2u$ is therefore 0.765. The integral is

$$2\int_0^1\frac{2u\,du}{(1+u)^2}=4\left[\ln(1+u)+\frac1{1+u}\right]_0^1=4\ln2-2\approx0.773.$$

Four points already come close. This example is the case $b=1$ of screened impurity scattering, where $b$ measures how strongly the deflections favour the forward direction.

## Where the distribution comes from

Consider a parabolic, isotropic band of mass $m$ and a singly charged donor in a medium of permittivity $\epsilon$. Mobile electrons screen the donor, and the potential energy is

$$V(\rho)=-\frac{e^2}{4\pi\epsilon}\frac{e^{-q_s\rho}}{\rho},$$

where $\rho$ is the distance from the donor and $1/q_s$ the screening length. In the Born approximation the initial and final states are plane waves $\mathbf k$ and $\mathbf k'$. With $\mathbf q=\mathbf k'-\mathbf k$, the angular part of the Fourier integral gives $4\pi\sin(q\rho)/(q\rho)$, so

$$\tilde V(q)=-\frac{e^2}{\epsilon q}\int_0^\infty e^{-q_s\rho}\sin(q\rho)\,d\rho.$$

The remaining integral is the imaginary part of $\int_0^\infty e^{-(q_s-iq)\rho}d\rho=1/(q_s-iq)$, which is $q/(q^2+q_s^2)$. Hence

$$\tilde V(q)=-\frac{e^2}{\epsilon(q^2+q_s^2)}.$$

The golden rule uses the square, so the sign of the charge drops out at this order. An elastic collision has $k'=k$, and

$$q^2=k^2+k^2-2k^2\cos\theta=2k^2(1-\cos\theta)=4k^2u.$$

With

$$b=\frac{4k^2}{q_s^2},$$

this becomes $q^2+q_s^2=q_s^2(1+bu)$. The element of solid angle is $\sin\theta\,d\theta\,d\phi=2\,du\,d\phi$. Equal intervals of $u$ thus have equal solid angle, and no further weight appears. The density of $u$ is proportional to $1/(1+bu)^2$.

## The sampler for any $b$

The steps of the small example carry over. The normalization integral is

$$\int_0^1\frac{du}{(1+bu)^2}=\frac1b\left(1-\frac1{1+b}\right)=\frac1{1+b},$$

so $p(u)=(1+b)/(1+bu)^2$. The cumulative probability is

$$F(u)=\frac{1+b}{b}\left(1-\frac1{1+bu}\right)=\frac{(1+b)u}{1+bu}.$$

Setting $F(u)=r$ gives $r=u(1+b-br)$, hence

$$u=\frac r{1+b(1-r)},\qquad
\boxed{\cos\theta=1-\frac{2r}{1+b(1-r)}}.$$

The endpoints are right: $r=0$ gives $\cos\theta=1$, and $r\to1$ gives $\cos\theta\to-1$. Since $1-r$ is also uniform, replacing $r$ by $1-r$ produces a formula that looks different but has the same distribution.

One collision in a simulation then runs as follows.

1. Compute $b$ from the electron's current $k$.
2. Draw $r$ and compute $u$, then $\cos\theta=1-2u$.
3. Compute $\sin\theta=2\sqrt{u(1-u)}$. This follows from $1-\cos^2\theta=(2u)(2-2u)$ and avoids subtracting nearly equal numbers at small angles.
4. Draw an independent azimuth $\phi$ uniformly on $[0,2\pi)$.
5. With unit vectors $\mathbf e_1,\mathbf e_2$ perpendicular to the old direction $\mathbf d$ and to each other, set $\mathbf d'=\cos\theta\,\mathbf d+\sin\theta(\cos\phi\,\mathbf e_1+\sin\phi\,\mathbf e_2)$.

A simple rejection method would draw $u$ uniformly and accept it with probability $1/(1+bu)^2$. Its mean acceptance is the normalization integral, $1/(1+b)$, so it needs $1+b$ trials per deflection on average.

## Mean momentum loss and its spread

A collision leaves the fraction $\cos\theta$ of the momentum along the old direction. The fraction lost is $w=1-\cos\theta=2u$. To average it, substitute $s=1+bu$:

$$\int_0^1\frac{u\,du}{(1+bu)^2}=\frac1{b^2}\int_1^{1+b}\left(\frac1s-\frac1{s^2}\right)ds=\frac{L}{b^2},$$

$$L=\ln(1+b)-\frac b{1+b}.$$

Multiplication by $2(1+b)$ gives

$$\boxed{\langle w\rangle=\frac{2(1+b)}{b^2}\left[\ln(1+b)-\frac b{1+b}\right]}.$$

At $b=1$ this is $4\ln2-2$, the value found above.

For small $b$, the expansions $\ln(1+b)=b-b^2/2+b^3/3-\dots$ and $b/(1+b)=b-b^2+b^3-\dots$ give $L=b^2/2-2b^3/3+\dots$, and therefore $\langle w\rangle=1-b/3+\dots$. Scattering becomes isotropic, and one collision erases the mean direction. For large $b$, $L\to\ln b-1$ and $\langle w\rangle\to2(\ln b-1)/b$. Most collisions are then weak deflections.

The same substitution gives the second moment:

$$\langle w^2\rangle=\frac{4(1+b)}{b^3}\int_1^{1+b}\frac{(s-1)^2}{s^2}ds
=\frac{4(1+b)}{b^3}\left[b-2\ln(1+b)+\frac b{1+b}\right].$$

The standard error of a mean over $M$ independent samples is $\sqrt{(\langle w^2\rangle-\langle w\rangle^2)/M}$.

## From angles to rates

Let $N$ be the donor density, and let the donors scatter independently, so that their rates add. Spin is conserved, and the density of final states for one spin, per unit volume, is

$$g=\frac1{2\pi^2}\int k'^2\,\delta\!\left(\frac{\hbar^2k'^2}{2m}-E\right)dk'=\frac{mk}{2\pi^2\hbar^2}.$$

The golden rule, averaged over final directions, gives the total rate

$$\Gamma=\frac{2\pi}{\hbar}N\frac{e^4}{\epsilon^2}\,g\int_0^1\frac{du}{q_s^4(1+bu)^2}
=\frac{Ne^4mk}{\pi\hbar^3\epsilon^2q_s^4(1+b)}.$$

Multiplying by $\langle w\rangle$ and using $q_s^4b^2=16k^4$ gives the momentum relaxation rate

$$\Gamma_m=\Gamma\langle w\rangle=\frac{Ne^4m}{8\pi\hbar^3\epsilon^2k^3}\,L.$$

As $q_s\to0$ at fixed $k$, the factor $q_s^4(1+b)=q_s^4+4k^2q_s^2$ vanishes and $\Gamma$ grows as $1/q_s^2$, whereas $\Gamma_m$ grows only logarithmically. The extra collisions hardly turn the electron.

The product $\Gamma\langle w\rangle$ governs the decay of direction for the following reason. Averaging over azimuth removes the sideways part of $\mathbf d'$, so each collision multiplies the mean direction by $\langle\cos\theta\rangle$. At constant energy and without a field, the number of collisions in time $t$ is Poisson distributed with mean $\Gamma t$. The surviving fraction is

$$\sum_{n=0}^\infty e^{-\Gamma t}\frac{(\Gamma t)^n}{n!}\langle\cos\theta\rangle^n
=e^{-\Gamma t(1-\langle\cos\theta\rangle)}=e^{-\Gamma_mt}.$$

## An electron in doped GaAs

Take n-type GaAs at 300 K with $10^{17}$ donors per cm³, all ionized, and an equal electron density $n$. Rough typical parameters are $m=0.067\,m_0$ and a static relative permittivity of 12.9. Choose an electron of energy $E=\tfrac32k_BT=38.8$ meV. Then

$$k=\frac{\sqrt{2mE}}{\hbar}=0.2611\ \text{nm}^{-1},\qquad
q_s=\sqrt{\frac{e^2n}{\epsilon k_BT}}=0.0737\ \text{nm}^{-1}.$$

The second formula is Debye screening, valid for a dilute electron gas and for $q$ small against the thermal wave number $\sqrt{2mk_BT}/\hbar=0.213$ nm⁻¹. Large-angle collisions reach $q=2k=0.52$ nm⁻¹, where the gas screens less well; the $q$-dependent static response of a nondegenerate gas would raise $\Gamma_m$ by about 3%, a shift left out below. The screening length is 13.6 nm, and unrounded values give $b=50.27$. For $r=1/2$,

$$\cos\theta=1-\frac1{1+25.14}=0.9617,$$

so the median deflection is $15.9^\circ$. The mean loss is

$$\langle w\rangle=\frac{2(51.27)}{(50.27)^2}\,(3.937-0.980)=0.1200.$$

The large-$b$ formula gives 0.116, about 3% below this value.

One million deflections were drawn with the sampler. The table compares their histogram with numerical integrals of $\sin\theta/(q^2+q_s^2)^2$, in which $q$ was computed from the components of $\mathbf k'-\mathbf k$.

| Angle (degrees) | Sampled | Integrated |
|---|---:|---:|
| 0–5 | 0.0889 | 0.0890 |
| 5–10 | 0.1920 | 0.1928 |
| 10–15 | 0.1890 | 0.1887 |
| 15–20 | 0.1440 | 0.1440 |
| 20–30 | 0.1720 | 0.1719 |
| 30–45 | 0.1118 | 0.1116 |
| 45–60 | 0.0468 | 0.0468 |
| 60–90 | 0.0364 | 0.0361 |
| 90–120 | 0.0126 | 0.0127 |
| 120–180 | 0.0065 | 0.0065 |

The sum of (observed − expected)²/expected over the bin counts is 7.1. Ten bins with a fixed total have nine degrees of freedom, so a value near 9 is expected from chance alone. Using the same random numbers with $b$ made 2% too large raises the sum to 91.8, so the histogram can reveal a small error in $b$.

The sampled mean loss is 0.12012, against 0.11997 from the formula. The difference is less than the standard error, 0.00024. The standard deviation of a single loss is 0.236, about twice the mean, so a relative standard error of 1% needs about 39,000 collisions.

Rare large deflections cause much of this spread. Their probability beyond $90^\circ$ is $1-F(1/2)=1/(2+b)=1.9\%$, but integrating $w$ over those angles gives 22% of the total momentum loss. A histogram that looks good only near its peak is therefore weak evidence for a correct mobility.

For comparison, flat rejection accepted 1.95% of two million trials, in agreement with $1/(1+b)$. It needs about 51 trials per deflection.

The rates are $\Gamma=14.5$ ps⁻¹ and $\Gamma_m=14.47\times0.1200=1.74$ ps⁻¹. The momentum relaxation time is $\tau_m=1/\Gamma_m=0.576$ ps, during which 8.3 collisions occur on average. In a simulation of 200,000 electrons in three dimensions, the mean direction remaining after $\tau_m$ was $0.3674\pm0.0012$, where the uncertainty is one standard error. The expected value is $e^{-1}=0.3679$.

## What the real crystal changes

In a weak field $\mathcal E$, balancing the force $e\mathcal E$ against the momentum loss $mv\Gamma_m$ gives a mobility scale $e\tau_m/m=15{,}100$ cm²/Vs. This describes impurity scattering at one energy and is not a thermal average. Measured room-temperature mobilities at this doping are lower, very roughly 5000 cm²/Vs. The largest omission sized here is polar optical phonon scattering. Its rate follows from the golden rule with

$$|M|^2=\frac{e^2\hbar\omega}{2\epsilon_0q^2\mathcal V}\left(\frac1{\kappa_\infty}-\frac1{\kappa_s}\right)\times
\begin{cases}n_\omega&\text{absorption}\\n_\omega+1&\text{emission}\end{cases}$$

where $\mathcal V$ is the crystal volume, $n_\omega$ the thermal phonon number, $\hbar\omega=36$ meV, $\kappa_\infty=10.9$ and $\kappa_s=12.9$. Numerical integration over final angles gives a total rate of 5.0 ps⁻¹. Weighting each event by its forward momentum loss, $1-(k'/k)\cos\theta$, gives 3.3 ps⁻¹. At this energy, phonons thus scatter less often than donors but remove more momentum. Adding the two momentum rates lowers the mobility scale to about 5200 cm²/Vs. Both results depend on the electron lying above the emission threshold of 36 meV, which it only just exceeds. At 34 meV only absorption remains, the phonon momentum rate is 0.7 ps⁻¹ against 2.0 ps⁻¹ for donors, and the same scale is about 9600 cm²/Vs. The closeness of the 5200 cm²/Vs found at 38.8 meV to the rough measured size does not validate the model, since energy averaging and phonon screening are still missing.

Other corrections can be sized at the same electron energy:

- **Degeneracy.** Replacing $n/k_BT$ by $\partial n/\partial\mu$ from Fermi-Dirac statistics, where $\mu$ is the chemical potential, lowers $q_s^2$ by 7.5% and raises $\Gamma_m$ by 2.5%.
- **Nonparabolic band.** Use $\hbar^2k^2/2m=E(1+\alpha E)$ with $\alpha=(1-m/m_0)^2/E_g$ and a gap $E_g=1.42$ eV. With $q_s$ held fixed and the change in Bloch overlap left out, $\Gamma_m$ rises by 1.9%. The overlap reverses the sign: it weakens large-angle scattering, and including it in a four-band model without spin-orbit splitting gives a net fall of about 1%.
- **Born approximation.** The radial Schrödinger equation for one attractive screened donor was integrated numerically for angular momenta 0 to 45. The resulting phase shifts give a total rate 0.1% below the Born value but a momentum rate 8% above it. The near agreement of the total rate hides a different angular distribution, which the sampler does not reproduce.

The Born error need not stay this small for slower electrons. As $k\to0$, the first-order change of the wave at the donor has relative size $(2/a)\int_0^\infty e^{-q_s\rho}d\rho=2/(aq_s)$, where $a=4\pi\epsilon\hbar^2/(me^2)=10.2$ nm is the donor Bohr radius. Here it is about 2.7, which is not small, so the Born approximation is not justified for these slow electrons. This number does not give the error of the rate, however. With the same donor and screening, partial waves give a total rate about 15% above the Born value at $k=0.005$ nm⁻¹, and a momentum rate about 40% above it at $k=0.05$ nm⁻¹. The isotropy found for $b\to0$ does not depend on the Born approximation: when the wavelength far exceeds the screening length, the centrifugal barrier keeps waves of nonzero angular momentum away from the donor, and in general only the isotropic wave is scattered appreciably.

Independent scattering is also doubtful. The donor spacing $N^{-1/3}$ is 21.5 nm, the electron wavelength 24.1 nm and the impurity mean free path 31.2 nm. With these lengths so close, neighbouring donors need not act as separate scatterers; the resulting error has not been computed.

Full ionization is another assumption. An isolated, unscreened hydrogenic level would lie 5.5 meV below the band. With the chemical potential for all electrons in the band, at most 38% of such levels would be occupied. The real fraction should be lower, because screening weakens the binding and $a$ is nearly half the donor spacing, so isolated levels are a poor description. Compensated material departs in the other direction: it has more charged impurities than electrons, and at fixed $q_s$ the rate $\Gamma_m$ grows in proportion to their density.
